# Heat capacity of tunnelling two-level systems in glass and its logarithmic growth: a program that tests the result

```python
"""
Result under test: two-level systems (TLS) in a glass, spread uniformly in
asymmetry Delta >= 0 and in lambda = -ln(Delta0) + constant, give after a small
held temperature step the heat capacity per volume
    C(T,t) = (pi^2/12) P k^2 T ln(t/tau_star),
    1/tau_star = 4 exp(g + K) A (2 k T)^3.
P: TLS density per energy, volume and unit lambda; Delta0: tunnel splitting;
E = sqrt(Delta^2 + Delta0^2); one-phonon rate 1/tau = A E Delta0^2 coth(E/2kT);
A = (gl^2/vl^5 + 2 gt^2/vt^5)/(2 pi rho hbar^4), gl and gt being the rms
couplings (half the change of Delta per unit strain); g: Euler's constant;
K: mean of ln(x^3 coth x) with weight x^2 sech^2 x, where x = E/2kT.
SI units inside; rough typical parameters of vitreous silica.
"""
import numpy as np
import mpmath as mp
from scipy.constants import k as kB, hbar, h, e as charge
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq

density = 2200.0
speed = np.array([5800.0, 3800.0, 3800.0])
coupling = np.array([1.0, 0.65, 0.65]) * charge
tls_density = 8.0e44
temperature = 0.1
times = [1e-3, 1.0, 100.0]
thickness = 0.5e-3
chip_volume = 5e-3 * 5e-3 * thickness
conductivity = 3e-4          # rough size for silica at 0.1 K, W/(m K)
attempt_rate = 1e13          # rough well frequency, rad/s
euler = np.euler_gamma
rate_coef = np.sum(coupling**2 / speed**5) / (2*np.pi*density*hbar**4)


def weighted_mean(func):
    """Mean over the thermal weight x^2 sech^2 x."""
    top = quad(lambda x: x*x/np.cosh(x)**2*func(x), 0, 40,
               points=[1, 5], limit=200)[0]
    return top / quad(lambda x: x*x/np.cosh(x)**2, 0, 40, points=[1, 5])[0]


log_mean = weighted_mean(lambda x: np.log(x**3/np.tanh(x)))
lnx_mean = weighted_mean(np.log)


def log_factor(T, t):
    return np.log(4*t*rate_coef*(2*kB*T)**3) + euler + log_mean


def slope_per_log(T):
    return np.pi**2/12*tls_density*kB**2*T


def law(T, t):
    return slope_per_log(T)*log_factor(T, t)


def direct_capacity(T, t, coef=rate_coef, low=1e-9):
    """Heat uptake per kelvin summed over Delta and lambda.
    low: smallest Delta0 in units of 2kT."""
    unit = 2*kB*T
    log_split = np.linspace(np.log(low), np.log(30), 1601)
    delta = np.linspace(0, 30, 601)*unit
    split = np.exp(log_split)[:, None]*unit
    energy = np.hypot(delta[None, :], split)
    dT = 1e-4*T
    hot = -energy/2*np.tanh(energy/(2*kB*(T + dT)))
    cold = -energy/2*np.tanh(energy/(2*kB*(T - dT)))
    rate = coef*energy*split**2/np.tanh(energy/(2*kB*T))
    uptake = (hot - cold)/(2*dT)*(-np.expm1(-rate*t))
    return tls_density*trapezoid(trapezoid(uptake, delta, axis=1), log_split)


# Thermal weight integral
weight_area = quad(lambda x: x*x/np.cosh(x)**2, 0, 40, points=[1, 5])[0]
assert abs(weight_area - np.pi**2/12) < 1e-9

# Relaxation rate: explicit sum over modes of a periodic box
unit = 2*kB*temperature
asym, split = 0.8*unit, 0.5*unit
levels, states = np.linalg.eigh(0.5*np.array([[asym, split],
                                             [split, -asym]])/unit)
gap = (levels[1] - levels[0])*unit
element = states[:, 0] @ np.diag([1.0, -1.0]) @ states[:, 1]
n = np.arange(-66, 67)
radius = np.sqrt(n[:, None, None]**2 + n[None, :, None]**2
                 + n[None, None, :]**2)
shell = radius[np.abs(radius - 60) < 3]
bose = 1/np.expm1(gap/(kB*temperature))
box_rate = 0.0
for v, gam in zip(speed, coupling):
    side = 2*np.pi*60*hbar*v/gap
    q = 2*np.pi*shell/side
    strain_sq = q**2*hbar/(2*density*side**3*v*q)
    window = 2*3/60*gap
    box_rate += (2*np.pi/hbar*gam**2*element**2*np.sum(strain_sq)
                 / window*(bose + bose + 1))
formula_rate = rate_coef*gap*split**2/np.tanh(gap/(2*kB*temperature))
# finite shell width and lattice counting leave errors below one percent
assert abs(box_rate/formula_rate - 1) < 0.01

# Sum over splittings at one energy: smooth relaxation and sharp cut
a_test = 1000.0


def smooth(p):
    return -np.expm1(-a_test*np.exp(-2*p))/np.sqrt(-np.expm1(-2*p))


def sharp(p):
    return 1/np.sqrt(-np.expm1(-2*p))


smooth_sum = 2*(quad(smooth, 0, 1, limit=200)[0]
                + quad(smooth, 1, 30, limit=200)[0])
sharp_sum = 2*(quad(sharp, 0, 1, limit=200)[0]
               + quad(sharp, 1, 0.5*np.log(a_test))[0])
assert abs(smooth_sum - (np.log(4*a_test) + euler - 0.5/a_test)) < 2e-6
assert abs(sharp_sum - np.log(4*a_test)) < 1/a_test

# Final law against the direct double integral
base_rate = rate_coef*unit**3
direct = [direct_capacity(temperature, t) for t in times]
for t, value in zip(times, direct):
    # the neglected terms are of order 1/(rate * time)
    assert abs(value/law(temperature, t) - 1) < 1e-6 + 1/(base_rate*t)
growth = (direct[2] - direct[1])/np.log(times[2]/times[1])
assert abs(growth/slope_per_log(temperature) - 1) < 1e-4


def numeric_exponent(t, freeze_rates=False):
    values = []
    for factor in (0.99, 1.01):
        coef = rate_coef/factor**3 if freeze_rates else rate_coef
        values.append(direct_capacity(temperature*factor, t, coef))
    return np.log(values[1]/values[0])/np.log(1.01/0.99)


exponent = numeric_exponent(1.0)
control = numeric_exponent(1.0, freeze_rates=True)
assert abs(exponent - (1 + 3/log_factor(temperature, 1.0))) < 1e-4
assert abs(control - 1) < 1e-4

# A smallest splitting stops the growth
low = 1e-3
saturated = direct_capacity(temperature, 1e12, low=low)
later = direct_capacity(temperature, 1e14, low=low)
limit_law = 2*slope_per_log(temperature)*(np.log(2/low) + lnx_mean)
assert abs(saturated/limit_law - 1) < 1e-4
assert abs(later/saturated - 1) < 1e-9

# Sizes of neglected effects
inv_v3 = np.sum(1/speed**3)
debye_integral = quad(lambda y: y**4*np.exp(y)/np.expm1(y)**2, 1e-6, 60,
                      points=[5, 15])[0]
phonon_C = kB*(kB*temperature/hbar)**3*inv_v3/(2*np.pi**2)*debye_integral
debye_law = 2*np.pi**2*kB**4*temperature**3*inv_v3/(15*hbar**3)
assert abs(phonon_C/debye_law - 1) < 1e-6
x_peak = brentq(lambda x: x*np.tanh(x) - 1, 0.5, 2)
E_peak = x_peak*unit
rate_peak = rate_coef*E_peak**3/np.tanh(x_peak)
smallest = E_peak/np.sqrt(rate_peak*times[2])
C_one = law(temperature, 1.0)
diffusion_time = thickness**2*C_one/(np.pi**2*conductivity)
wavelength = h*speed.max()/E_peak
width_ratio = hbar*rate_peak/E_peak
bose_integral = quad(lambda y: y/np.expm1(y), 1e-9, 60, points=[5, 15])[0]
dressing = (np.sum(coupling**2/speed**5)*(kB*temperature)**2
            / (np.pi**2*density*hbar**3)*bose_integral)
interaction = np.max(tls_density*coupling**2/(density*speed**2))
barrier = kB*temperature*np.log(attempt_rate*times[2])
well_quantum = hbar*attempt_rate

# Heat pulse with all TLS at E_peak: temperature drifts as they take up heat
phonon_ratio = phonon_C/slope_per_log(temperature)
a_peak = rate_peak*1.0


def pulse_transform(s):
    root = mp.sqrt(1 + s)
    return 1/(s*(2*mp.atanh(1/root)/root + phonon_ratio))


rise = float(mp.re(mp.invertlaplace(pulse_transform, a_peak,
                                    method='talbot')))
step_value = np.log(4*a_peak) + euler + phonon_ratio
pulse_excess = 1/(rise*step_value) - 1
pulse_estimate = np.pi**2/6/step_value**2
# the estimate is the leading term of a series in 1/logarithm
assert abs(pulse_excess/pulse_estimate - 1) < 0.3
assert phonon_C < 0.1*C_one and diffusion_time < 0.1*times[0]
assert wavelength < 0.1*thickness and barrier < well_quantum
assert max(width_ratio, dressing, interaction) < 1e-2

print("INPUTS (rough values for vitreous silica)")
print(f"mass density = {density:.0f} kg/m^3")
print(f"sound speeds, long. and transv. = {speed[0]:.0f}, {speed[1]:.0f} m/s")
print(f"couplings, long. and transv. = {coupling[0]/charge:.2f}, "
      f"{coupling[1]/charge:.2f} eV")
print(f"TLS density P = {tls_density:.2e} 1/(J m^3)")
print(f"temperature = {temperature:.2f} K")
print(f"chip thickness = {thickness*1e3:.2f} mm")
print(f"chip volume = {chip_volume*1e6:.4f} cm^3")
print(f"rough thermal conductivity = {conductivity:.1e} W/(m K)")
print(f"rough angular well frequency = {attempt_rate:.1e} 1/s")
print("INTERMEDIATE VALUES")
print(f"rate coefficient A = {rate_coef:.4e} 1/(J^3 s)")
print(f"thermal energy 2kT = {unit/charge*1e6:.3f} ueV")
print(f"A(2kT)^3 = {base_rate:.4e} 1/s")
print(f"Euler constant g = {euler:.5f}")
print(f"constant K = {log_mean:.5f}")
print(f"mean of ln x = {lnx_mean:.5f}")
tau_star = 1.0/np.exp(log_factor(temperature, 1.0))
print(f"tau_star = {tau_star*1e6:.4f} us")
print(f"C per unit ln t = {slope_per_log(temperature):.5f} uJ/(cm^3 K)")
print(f"C per decade of time = {slope_per_log(temperature)*np.log(10):.5f} "
      "uJ/(cm^3 K)")
print("RESULTS: time, ln(t/tau_star), C law, C direct, exponent, chip")
for t, value in zip(times, direct):
    L = log_factor(temperature, t)
    C = law(temperature, t)
    print(f"t = {t:g} s: {L:.3f}; {C:.5f} and {value:.5f} uJ/(cm^3 K); "
          f"{1 + 3/L:.4f}; {C*chip_volume*1e9:.3f} nJ/K")
for T in (0.05, 0.2):
    print(f"C at {T:.2f} K and 1 s = {law(T, 1.0):.5f} uJ/(cm^3 K)")
sharp_C = C_one - euler*slope_per_log(temperature)
print(f"C at 1 s with sharp cut = {sharp_C:.5f} uJ/(cm^3 K)")
print("TESTS")
print(f"box-sum rate / formula rate = {box_rate/formula_rate:.5f}")
print(f"F(1000) by quadrature = {smooth_sum:.6f}")
print(f"sharp-cut count at a = 1000: {sharp_sum:.6f}")
print(f"numerical exponent at 1 s = {exponent:.5f}")
print(f"exponent with T^3 rate scaling removed = {control:.5f}")
print(f"smallest splitting in saturation test = {low:.0e} x 2kT")
print(f"saturated C, direct = {saturated:.5f} uJ/(cm^3 K)")
print(f"saturated C, formula = {limit_law:.5f} uJ/(cm^3 K)")
print("NEGLECTED EFFECTS")
print(f"Debye phonon C = {phonon_C:.6f} uJ/(cm^3 K)")
print(f"phonon C / TLS C at 1 s = {100*phonon_C/C_one:.3f} %")
print(f"energy of largest thermal weight = {E_peak/charge*1e6:.2f} ueV")
print(f"fastest relaxation time there = {1e6/rate_peak:.3f} us")
print(f"smallest splitting reached in 100 s = {smallest/charge*1e9:.3f} neV")
print(f"heat diffusion time in insulated chip, fixed C = {diffusion_time*1e6:.1f} us")
print(f"longitudinal phonon wavelength = {wavelength*1e6:.3f} um")
print(f"level width / splitting = {width_ratio:.2e}")
print(f"thermal phonon dressing exponent = {dressing:.2e}")
print(f"TLS interaction energy / kT = {interaction:.2e}")
print(f"barrier crossed thermally in 100 s = {barrier/charge*1e3:.3f} meV")
print(f"well quantum = {well_quantum/charge*1e3:.2f} meV")
print(f"pulse total C above step total C at 1 s, one TLS energy = {100*pulse_excess:.3f} %")
print(f"leading estimate of that excess = {100*pulse_estimate:.3f} %")
print("every check passed")
```

Running it gives:

```
INPUTS (rough values for vitreous silica)
mass density = 2200 kg/m^3
sound speeds, long. and transv. = 5800, 3800 m/s
couplings, long. and transv. = 1.00, 0.65 eV
TLS density P = 8.00e+44 1/(J m^3)
temperature = 0.10 K
chip thickness = 0.50 mm
chip volume = 0.0125 cm^3
rough thermal conductivity = 3.0e-04 W/(m K)
rough angular well frequency = 1.0e+13 1/s
INTERMEDIATE VALUES
rate coefficient A = 1.8300e+76 1/(J^3 s)
thermal energy 2kT = 17.235 ueV
A(2kT)^3 = 3.8529e+05 1/s
Euler constant g = 0.57722
constant K = 1.25786
mean of ln x = 0.35282
tau_star = 0.1036 us
C per unit ln t = 0.01254 uJ/(cm^3 K)
C per decade of time = 0.02888 uJ/(cm^3 K)
RESULTS: time, ln(t/tau_star), C law, C direct, exponent, chip
t = 0.001 s: 9.175; 0.11508 and 0.11506 uJ/(cm^3 K); 1.3270; 1.438 nJ/K
t = 1 s: 16.083; 0.20172 and 0.20172 uJ/(cm^3 K); 1.1865; 2.521 nJ/K
t = 100 s: 20.688; 0.25948 and 0.25948 uJ/(cm^3 K); 1.1450; 3.243 nJ/K
C at 0.05 K and 1 s = 0.08782 uJ/(cm^3 K)
C at 0.20 K and 1 s = 0.45560 uJ/(cm^3 K)
C at 1 s with sharp cut = 0.19448 uJ/(cm^3 K)
TESTS
box-sum rate / formula rate = 0.99856
F(1000) by quadrature = 8.870765
sharp-cut count at a = 1000: 8.293549
numerical exponent at 1 s = 1.18653
exponent with T^3 rate scaling removed = 1.00000
smallest splitting in saturation test = 1e-03 x 2kT
saturated C, direct = 0.19952 uJ/(cm^3 K)
saturated C, formula = 0.19952 uJ/(cm^3 K)
NEGLECTED EFFECTS
Debye phonon C = 0.001695 uJ/(cm^3 K)
phonon C / TLS C at 1 s = 0.840 %
energy of largest thermal weight = 20.68 ueV
fastest relaxation time there = 1.253 us
smallest splitting reached in 100 s = 2.314 neV
heat diffusion time in insulated chip, fixed C = 17.0 us
longitudinal phonon wavelength = 1.160 um
level width / splitting = 2.54e-05
thermal phonon dressing exponent = 3.85e-06
TLS interaction energy / kT = 2.77e-04
barrier crossed thermally in 100 s = 0.298 meV
well quantum = 6.58 meV
pulse total C above step total C at 1 s, one TLS energy = 0.731 %
leading estimate of that excess = 0.668 %
every check passed
```
